# Infrared absorption of H2 induced by a static electric field: a numerical check

```python
"""
Field-induced infrared absorption of a homonuclear diatomic molecule.

Result under test (Hartree atomic units): in a static field F, light polarized
at angle chi to F drives v,J -> v',J' with M-averaged squared dipole moment
  A = F^2 [ a^2 cos^2(chi) delta_JJ' + (3 + cos^2(chi)) g^2 b(J,J') / 45 ],
a, g = radial matrix elements of the mean polarizability and the anisotropy,
b = rotational factor, nonzero only for J' - J = 0, +2, -2.

The example is a model molecule with round parameters and two spin-1/2 nuclei.
Its electronic model has one g state and three u states (a vector); the gaps
for u states along and across the bond fix the two polarizabilities.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import lpmv

MASS, DEPTH, RANGE, R_EQ = 1000.0, 0.2, 1.0, 1.5
GAP_PAR, GAP_PERP = 0.4, 0.5        # vertical gaps at R_EQ
SLOPE_PAR, SLOPE_PERP = 0.5, 0.2    # exponential decay rates of the gaps
DIPOLE = 1.0                        # g-u electronic transition dipole
FIELD, KT = 1.0e-5, 1.0e-3
LIGHT_SPEED = 1.0 / const.fine_structure

R = np.arange(0.4, 5.0, 0.04)
MORSE = DEPTH * (1 - np.exp(-RANGE * (R - R_EQ)))**2
gap_par = GAP_PAR * np.exp(-SLOPE_PAR * (R - R_EQ))
gap_perp = GAP_PERP * np.exp(-SLOPE_PERP * (R - R_EQ))
alpha_par = 2 * DIPOLE**2 / gap_par
alpha_perp = 2 * DIPOLE**2 / gap_perp
alpha_mean = (alpha_par + 2 * alpha_perp) / 3
alpha_aniso = alpha_par - alpha_perp


def radial_states(mass, potential, grid, count):
    """Lowest states on a uniform sinc grid, positive in the outer lobe."""
    step = grid[1] - grid[0]
    diff = np.subtract.outer(np.arange(len(grid)), np.arange(len(grid)))
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, math.pi**2 / 6,
                       (-1.0)**np.abs(diff) / safe**2) / (mass * step**2)
    energy, chi = eigh(kinetic + np.diag(potential),
                       subset_by_index=[0, count - 1])
    for k in range(count):
        outer = np.where(np.abs(chi[:, k]) > 0.1 * np.abs(chi[:, k]).max())[0][-1]
        chi[:, k] *= np.sign(chi[outer, k])
    return energy, chi


def rotational_factor(j, jp):
    if jp == j:
        return j * (j + 1) / ((2 * j - 1) * (2 * j + 3))
    if jp == j + 2:
        return 3 * (j + 1) * (j + 2) / (2 * (2 * j + 1) * (2 * j + 3))
    if jp == j - 2:
        return 3 * j * (j - 1) / (2 * (2 * j - 1) * (2 * j + 1))
    return 0.0


def strength(a, g, j, jp, cos_chi):
    """M-averaged squared transition moment divided by F^2."""
    scalar = a**2 * cos_chi**2 if jp == j else 0.0
    return scalar + (3 + cos_chi**2) * g**2 * rotational_factor(j, jp) / 45


# Angular quadrature, exact for the harmonics used
u_nodes, u_weights = np.polynomial.legendre.leggauss(16)
phi_nodes = 2 * math.pi * np.arange(32) / 32
U, PHI = [x.ravel() for x in np.meshgrid(u_nodes, phi_nodes, indexing="ij")]
W = np.repeat(u_weights, 32) * 2 * math.pi / 32
SIN = np.sqrt(1 - U**2)
N = np.array([SIN * np.cos(PHI), SIN * np.sin(PHI), U])


def harmonics(l):
    """Real spherical harmonics of degree l on the quadrature points."""
    rows = []
    for m in range(-l, l + 1):
        k = abs(m)
        norm = math.sqrt((2 * l + 1) / (4 * math.pi)
                         * math.factorial(l - k) / math.factorial(l + k))
        azimuth = (np.ones_like(PHI) if m == 0 else math.sqrt(2)
                   * (np.cos(k * PHI) if m > 0 else np.sin(k * PHI)))
        rows.append(norm * lpmv(k, l, U) * azimuth)
    return np.array(rows)


# Test: angular factors, selection rules and absence of interference
a_test, g_test = 1.3, 2.1
angular_error = 0.0
for chi_angle in (0.0, 0.7, math.pi / 2):
    ce, se = math.cos(chi_angle), math.sin(chi_angle)
    operator = a_test * ce + g_test * ((se * N[0] + ce * N[2]) * N[2] - ce / 3)
    for j in range(5):
        for jp in range(7):
            matrix = (harmonics(jp) * W * operator) @ harmonics(j).T
            direct = np.sum(matrix**2) / (2 * j + 1)
            angular_error = max(angular_error, abs(
                direct - strength(a_test, g_test, j, jp, ce)))
assert angular_error < 1e-11
for j in range(8):
    assert abs(sum(rotational_factor(j, k) for k in (j - 2, j, j + 2)) - 1) < 1e-12

# Test: the radial grid reproduces the exact Morse levels
omega_e = RANGE * math.sqrt(2 * DEPTH / MASS)
n_half = np.arange(4) + 0.5
exact_levels = omega_e * n_half - (omega_e * n_half)**2 / (4 * DEPTH)
assert np.max(np.abs(radial_states(MASS, MORSE, R, 4)[0] - exact_levels)) < 1e-8


def rovibrational(mass, j):
    return radial_states(mass, MORSE + j * (j + 1) / (2 * mass * R**2), R, 2)


def polarizability_elements(mass, v, j, vp, jp):
    e1, c1 = rovibrational(mass, j)
    e2, c2 = rovibrational(mass, jp)
    product = c1[:, v] * c2[:, vp]
    return e2[vp] - e1[v], product @ alpha_mean, product @ alpha_aniso


# Finite-field diagonalization of the full electronic-nuclear model, even J
EVEN = (0, 2, 4, 6)
Y_EVEN = np.vstack([harmonics(l) for l in EVEN])
L_SQUARED = np.concatenate([[l * (l + 1.0)] * (2 * l + 1) for l in EVEN])
N_ANG, N_VIB = len(L_SQUARED), 10
FIRST = {0: 0, 2: 1, 4: 6}
PAIRS = [(0, 0), (0, 2), (2, 0), (2, 2), (2, 4)]


def finite_field_strengths(mass, field):
    """Squared v=0 -> v=1 dipoles / F^2 from field-dressed eigenstates."""
    e_vib, chi = radial_states(mass, MORSE, R, N_VIB)

    def vib(function):
        return chi.T @ (function[:, None] * chi)

    eye = np.eye(N_ANG)
    block = N_ANG * N_VIB
    nuclear = (np.kron(eye, np.diag(e_vib))
               + np.kron(np.diag(L_SQUARED), vib(1 / (2 * mass * R**2))))
    h = np.zeros((4 * block, 4 * block))
    h[:block, :block] = nuclear
    across, extra = np.kron(eye, vib(gap_perp)), vib(gap_par - gap_perp)
    for p in range(3):
        for q in range(3):
            nn = (Y_EVEN * W * N[p] * N[q]) @ Y_EVEN.T
            part = np.kron(nn, extra)
            if p == q:
                part = part + nuclear + across
            h[(p + 1) * block:(p + 2) * block,
              (q + 1) * block:(q + 2) * block] = part
    coupling = -field * DIPOLE * np.eye(block)
    h[:block, 3 * block:] = coupling
    h[3 * block:, :block] = coupling
    energy, vec = eigh(h, subset_by_index=[0, 2 * N_ANG - 1])
    assert abs(energy[N_ANG] - e_vib[1]) < 1e-6
    lower, upper = vec[:, :N_ANG], vec[:, N_ANG:]
    result = {}
    for name, axis in (("par", 2), ("perp", 0)):
        sl = slice((axis + 1) * block, (axis + 2) * block)
        moment = DIPOLE * (upper[:block].T @ lower[sl] + upper[sl].T @ lower[:block])
        for j, jp in PAIRS:
            part = moment[FIRST[jp]:FIRST[jp] + 2 * jp + 1,
                          FIRST[j]:FIRST[j] + 2 * j + 1]
            result[name, j, jp] = np.sum(part**2) / ((2 * j + 1) * field**2)
    return result


def predicted_strengths(mass):
    result = {}
    for j, jp in PAIRS:
        _, a, g = polarizability_elements(mass, 0, j, 1, jp)
        result["par", j, jp] = strength(a, g, j, jp, 1.0)
        result["perp", j, jp] = strength(a, g, j, jp, 0.0)
    return result


def deviations(direct, formula):
    return {k: abs(direct[k] / formula[k] - 1) for k in formula if formula[k] > 0}


TEST_FIELD = 1.0e-4
direct = finite_field_strengths(MASS, TEST_FIELD)
direct_double = finite_field_strengths(MASS, 2 * TEST_FIELD)
direct_heavy = finite_field_strengths(4 * MASS, TEST_FIELD)
formula = predicted_strengths(MASS)
dev = deviations(direct, formula)
dev_heavy = deviations(direct_heavy, predicted_strengths(4 * MASS))
max_dev, max_dev_heavy = max(dev.values()), max(dev_heavy.values())
# the formula omits corrections of second order in (vibrational quantum / gap)
assert max_dev < 0.02
assert direct["perp", 0, 0] < 1e-6 * direct["par", 0, 0]
assert max_dev_heavy < max_dev / 2
q0_ratio = dev["par", 0, 0] / dev_heavy["par", 0, 0]
assert 3 < q0_ratio < 5
field_ratio = 4 * direct_double["par", 0, 2] / direct["par", 0, 2]
assert abs(field_ratio - 4) < 1e-3

# Test: absorption prefactor against a damped classical oscillator
x_grid = np.arange(-8, 8.01, 0.2)
e_ho, c_ho = radial_states(1.0, x_grid**2 / 2, x_grid, 2)
x01_squared = (c_ho[:, 0] * x_grid @ c_ho[:, 1])**2
quantum_area = 4 * math.pi**2 * (e_ho[1] - e_ho[0]) * x01_squared / LIGHT_SPEED
damping = 0.3
classical_area = quad(lambda w: 4 * math.pi * w / LIGHT_SPEED * damping * w
                      / ((1 - w * w)**2 + (damping * w)**2), 0, np.inf)[0]
assert abs(quantum_area / classical_area - 1) < 1e-6

# Nuclear-spin weights: total exchange sign of two spin-1/2 fermions is -1
swap = np.eye(4)[[0, 2, 1, 3]]
swap_signs = np.rint(np.linalg.eigvalsh(swap)).astype(int)
spin_weight = [int(np.sum(swap_signs * (-1)**j == -1)) for j in range(2)]
assert spin_weight == [1, 3]

# Thermal populations and line table
J_MAX = 10
states = [rovibrational(MASS, j) for j in range(J_MAX + 3)]
boltzmann = np.array([spin_weight[j % 2] * (2 * j + 1)
                      * math.exp(-(states[j][0][0] - states[0][0][0]) / KT)
                      for j in range(J_MAX + 1)])
population = boltzmann / boltzmann.sum()


def line(j, jp, vp):
    omega = states[jp][0][vp] - states[j][0][0]
    product = states[jp][1][:, vp] * states[j][1][:, 0]
    a, g = product @ alpha_mean, product @ alpha_aniso
    par, perp = strength(a, g, j, jp, 1.0), strength(a, g, j, jp, 0.0)
    factor = (4 * math.pi**2 * omega / LIGHT_SPEED * population[j]
              * (1 - math.exp(-omega / KT)) * FIELD**2)
    return omega, a, g, par, perp, factor * par, factor * perp


omega10, a10, g10 = polarizability_elements(MASS, 0, 0, 1, 0)
zero_point = 1 / math.sqrt(2 * MASS * omega_e)
mean_slope = (SLOPE_PAR * 2 * DIPOLE**2 / GAP_PAR
              + 2 * SLOPE_PERP * 2 * DIPOLE**2 / GAP_PERP) / 3
aniso_slope = (SLOPE_PAR * 2 * DIPOLE**2 / GAP_PAR
               - SLOPE_PERP * 2 * DIPOLE**2 / GAP_PERP)
# the harmonic estimates lie about 4% (mean) and 6% (anisotropy) too low here
assert abs(mean_slope * zero_point / a10 - 1) < 0.15
assert abs(aniso_slope * zero_point / g10 - 1) < 0.15

print("All values in Hartree atomic units unless stated")
print(f"reduced mass {MASS:.0f}, Morse depth {DEPTH}, range {RANGE}, R_e {R_EQ}")
print(f"gaps at R_e: parallel {GAP_PAR}, perpendicular {GAP_PERP}; dipole {DIPOLE}")
print(f"gap decay rates: parallel {SLOPE_PAR}, perpendicular {SLOPE_PERP}")
print(f"alpha at R_e: parallel {2*DIPOLE**2/GAP_PAR:.3f}, "
      f"perpendicular {2*DIPOLE**2/GAP_PERP:.3f}")
print(f"static field F = {FIELD:.1e}, kT = {KT:.1e}")
print(f"harmonic frequency {omega_e:.5f}, B at R_e {1/(2*MASS*R_EQ**2):.4e}")
print(f"fundamental v=0-1, J=0: {omega10:.6f}")
print(f"slopes at R_e: mean {mean_slope:.4f}, anisotropy {aniso_slope:.4f}")
print(f"harmonic length 1/sqrt(2 m omega) = {zero_point:.5f}")
print(f"mean element 0-1: numerical {a10:.5f}, harmonic {mean_slope*zero_point:.5f}")
print(f"aniso element 0-1: numerical {g10:.5f}, harmonic {aniso_slope*zero_point:.5f}")
print(f"nuclear-spin weights: even J {spin_weight[0]}, odd J {spin_weight[1]}")
print("populations J=0..4: " + " ".join(f"{p:.4f}" for p in population[:5]))
print("Fundamental: line, omega, a, g, A_par/F^2, A_perp/F^2")
table = ([("Q", j, j) for j in range(4)] + [("S", j, j + 2) for j in range(4)]
         + [("O", j, j - 2) for j in (2, 3)])
for name, j, jp in table:
    w, a, g, par, perp, _, _ = line(j, jp, 1)
    print(f"{name}1({j}) {w:.6f} {a:.5f} {g:.5f} {par:.6f} {perp:.6f}")
print("Fundamental: line, integrated cross section par, perp (a.u.)")
for name, j, jp in table:
    values = line(j, jp, 1)
    print(f"{name}1({j}) {values[5]:.4e} {values[6]:.4e}")
print("Pure rotation: line, omega, g, A_par/F^2, integrated par (a.u.)")
for j in (0, 1):
    w, a, g, par, perp, area, _ = line(j, j + 2, 0)
    print(f"S0({j}) {w:.6f} {g:.5f} {par:.6f} {area:.4e}")

bohr_cm = const.physical_constants["Bohr radius"][0] * 100
hartree_wavenumber = const.physical_constants[
    "hartree-inverse meter relationship"][0] / 100
to_cm = bohr_cm**2 * hartree_wavenumber
print("Thermal branch totals: par (a.u.), par (cm), perp (a.u.), perp (cm)")
for name, shift in (("Q", 0), ("S", 2), ("O", -2)):
    lines = [line(j, j + shift, 1) for j in range(max(0, -shift), J_MAX + 1)]
    par_total, perp_total = sum(x[5] for x in lines), sum(x[6] for x in lines)
    print(f"{name} branch {par_total:.4e} {par_total*to_cm:.4e} "
          f"{perp_total:.4e} {perp_total*to_cm:.4e}")

print(f"Finite-field check at F = {TEST_FIELD:.1e}: line, direct, formula (A_par/F^2)")
for name, j, jp in (("Q", 0, 0), ("S", 0, 2), ("Q", 2, 2)):
    print(f"{name}1({j}) {direct['par', j, jp]:.6f} {formula['par', j, jp]:.6f}")
print(f"largest relative deviation {max_dev:.2e}; at 4x mass {max_dev_heavy:.2e}")
print(f"Q1(0) deviation ratio, mass to 4x mass: {q0_ratio:.2f}")
print(f"S1(0) intensity ratio on doubling the field: {field_ratio:.5f}")
print("success")
```

Running it gives:

```
All values in Hartree atomic units unless stated
reduced mass 1000, Morse depth 0.2, range 1.0, R_e 1.5
gaps at R_e: parallel 0.4, perpendicular 0.5; dipole 1.0
gap decay rates: parallel 0.5, perpendicular 0.2
alpha at R_e: parallel 5.000, perpendicular 4.000
static field F = 1.0e-05, kT = 1.0e-03
harmonic frequency 0.02000, B at R_e 2.2222e-04
fundamental v=0-1, J=0: 0.019000
slopes at R_e: mean 1.3667, anisotropy 1.7000
harmonic length 1/sqrt(2 m omega) = 0.15811
mean element 0-1: numerical 0.22476, harmonic 0.21609
aniso element 0-1: numerical 0.28490, harmonic 0.26879
nuclear-spin weights: even J 1, odd J 3
populations J=0..4: 0.1011 0.5880 0.1368 0.1567 0.0120
Fundamental: line, omega, a, g, A_par/F^2, A_perp/F^2
Q1(0) 0.019000 0.22476 0.28490 0.050515 0.000000
Q1(1) 0.018985 0.22498 0.28529 0.053509 0.002170
Q1(2) 0.018953 0.22542 0.28608 0.052894 0.001559
Q1(3) 0.018907 0.22609 0.28727 0.053073 0.001467
S1(0) 0.020261 0.16265 0.26939 0.006451 0.004838
S1(1) 0.021077 0.12187 0.25941 0.003589 0.002692
S1(2) 0.021864 0.08183 0.24979 0.002852 0.002139
S1(3) 0.022617 0.04267 0.24050 0.002448 0.001836
O1(2) 0.017693 0.28769 0.30158 0.001617 0.001213
O1(3) 0.016815 0.32966 0.31313 0.002241 0.001681
Fundamental: line, integrated cross section par, perp (a.u.)
Q1(0) 2.7953e-15 0.0000e+00
Q1(1) 1.7207e-14 6.9796e-16
Q1(2) 3.9504e-15 1.1643e-16
Q1(3) 4.5295e-15 1.2521e-16
S1(0) 3.8063e-16 2.8548e-16
S1(1) 1.2813e-15 9.6100e-16
S1(2) 2.4573e-16 1.8430e-16
S1(3) 2.4995e-16 1.8746e-16
O1(2) 1.1273e-16 8.4549e-17
O1(3) 1.7011e-16 1.2758e-16
Pure rotation: line, omega, g, A_par/F^2, integrated par (a.u.)
S0(0) 0.001307 1.08421 0.104490 2.9014e-16
S0(1) 0.002170 1.08940 0.063295 2.0606e-15
Thermal branch totals: par (a.u.), par (cm), perp (a.u.), perp (cm)
Q branch 2.8990e-14 1.7817e-25 9.5328e-16 5.8588e-27
S branch 2.1824e-15 1.3413e-26 1.6368e-15 1.0060e-26
O branch 3.0490e-16 1.8739e-27 2.2868e-16 1.4054e-27
Finite-field check at F = 1.0e-04: line, direct, formula (A_par/F^2)
Q1(0) 0.050658 0.050515
S1(0) 0.006480 0.006451
Q1(2) 0.053045 0.052894
largest relative deviation 5.79e-03; at 4x mass 1.19e-03
Q1(0) deviation ratio, mass to 4x mass: 3.84
S1(0) intensity ratio on doubling the field: 3.99999
success
```
